**Gate-drain capacitance and Miller excursion of a tunnel transistor**

Near zero drain-source bias, an inverted channel has C_gd = C(1 − r/2) and C_gs = Cr/2, with r = g_t/(g_t + G). Here C is the inversion capacitance, g_t the source tunnel-junction conductance and G the channel conductance. The program asserts these formulas against numerical derivatives of nonlinear steady states, and the drain's share of expelled charge against a distributed transient simulation. It also asserts the two-band tunnelling exponent, the MOSFET capacitances at finite drain bias, and the undershoot laws for isolated and leaky sources. For the GaAs example, r is about 4 × 10⁻⁵, so the drain takes nearly all the conductive gate capacitance until the channel empties near V_D = V_G − V_T. With a 10 ps gate ramp, a 3 fF/µm load and no pull-up current, the drain undershoots by 166 mV, against 31 mV for a MOSFET with the same channel and ideal contacts. The model places the electrons at the oxide interface. In the 10 nm body they lie about 4.5 nm deep on average, which would lower the 166 mV to about 120 mV. Fringing and junction capacitances are estimated separately and exceed the tunnel device's conductive C_gs.

## Verification by program

```python
"""Gate-drain capacitance and Miller excursion of a switched-on tunnel FET.

Result under test, near zero drain-source bias with an inverted channel:
    Cgd = C (1 - r/2),  Cgs = C r/2,  r = g / (g + G)
C: inversion capacitance, g: source-junction conductance, G: channel conductance.
If the source is isolated and no pull-up conducts, a gate fall VDD -> 0 drives
the drain below ground by
    min(C (VDD - VT) / CL, C VDD / (C + CL)),  CL: load capacitance.
Internal units: V, ps, fF/um, fC/um, mS/um (all per micrometre of gate width).
V denotes electron quasi-Fermi potential; q is electron charge magnitude.
An infinite source conductance represents a MOSFET with the same channel and
ideal contacts.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit

e, hbar, m0 = sc.e, sc.hbar, sc.m_e

# Rough parameters for a thin-body GaAs device
gap, mass = 1.42, 0.067 * m0            # eV, kg
body, length, eot = 10e-9, 100e-9, 2e-9  # m
mobility = 1000.0                       # cm2/Vs
field = 2e8                             # V/m
VDD, VT, load, ramp = 0.7, 0.3, 3.0, 10.0
temperature = 300.0
vt300 = sc.k * temperature / e

area_cox = 3.9 * sc.epsilon_0 / eot
area_cq = e**2 * mass / (np.pi * hbar**2)
cox = area_cox * length * 1e9
cq = area_cq * length * 1e9
C = cox * cq / (cox + cq)
rate = mobility * 100 / (length * 1e9)**2  # G = rate * q


def chemical_potential(drive, vt):
    """Solve eta + q(eta)/cox = drive by Newton iteration."""
    drive = np.asarray(drive, dtype=float)
    eta = drive.copy()
    for _ in range(60):
        f = eta + cq * vt * np.logaddexp(0, eta / vt) / cox - drive
        eta = eta - f / (1 + cq * expit(eta / vt) / cox)
    return eta


def sheet_charge(drive, vt):
    return cq * vt * np.logaddexp(0, chemical_potential(drive, vt) / vt)


nodes, weights = np.polynomial.legendre.leggauss(80)


def total_charge(vg, vd, vs, g, vt):
    """Steady channel charge from current continuity, without linearizing."""
    def averages(v0):
        v = 0.5 * (v0 + vd) + 0.5 * (vd - v0) * nodes
        q = sheet_charge(vg - VT - v, vt)
        return 0.5 * np.dot(weights, q), 0.5 * np.dot(weights, q * q)

    if np.isinf(g):
        v0 = vs
    else:
        def mismatch(v0):
            return g * (v0 - vs) - rate * (vd - v0) * averages(v0)[0]
        v0 = brentq(mismatch, min(vs, vd), max(vs, vd), xtol=1e-16, rtol=1e-14)
    mean_q, mean_q2 = averages(v0)
    return mean_q2 / mean_q


def capacitances(vd, g, vt=vt300, step=1e-3):
    cgd = -(total_charge(VDD, vd + step, 0, g, vt)
            - total_charge(VDD, vd - step, 0, g, vt)) / (2 * step)
    cgs = -(total_charge(VDD, vd, step, g, vt)
            - total_charge(VDD, vd, -step, g, vt)) / (2 * step)
    return cgd, cgs


def transient(g, cl, t_ramp, t_end, v_end=0.0, k=rate, vt=vt300, cells=30):
    """Distributed channel; returns times and electron charge sent to drain."""
    def rhs(t, y):
        eta, q_drain = y[:-1], y[-1]
        vg = VDD + (v_end - VDD) * min(t / t_ramp, 1.0)
        q = cq * vt * np.logaddexp(0, eta / vt) + 1e-300
        dq_deta = cq * expit(eta / vt) + 1e-300
        v = vg - VT - q / cox - eta
        v_drain = -q_drain / cl
        half = 2 * cells * k * q
        flow = np.empty(cells + 1)
        flow[0] = half[0] / (1 + half[0] / g) * v[0]
        flow[1:-1] = cells * k * 0.5 * (q[1:] + q[:-1]) * np.diff(v)
        flow[-1] = half[-1] * (v_drain - v[-1])
        return np.append(cells * (flow[:-1] - flow[1:]) / dq_deta, flow[-1])

    start = np.append(np.full(cells, float(chemical_potential(VDD - VT, vt))), 0.0)
    sol = solve_ivp(rhs, (0, t_end), start, method="BDF", rtol=1e-7,
                    atol=1e-10, max_step=t_ramp / 20 if t_end < 3 * t_ramp else t_end / 100)
    assert sol.success, sol.message
    return sol.t, sol.y[-1]


def undershoot(g, cl=load, t_ramp=ramp):
    return np.max(transient(g, cl, t_ramp, 1.5 * t_ramp)[1]) / cl


# Tunnelling through the two-band gap
def exponent(f, e_perp):
    s = np.pi * np.sqrt(2 * mass) * (gap * e)**1.5 / (4 * hbar * e * f)
    return s * (1 + 4 * e_perp / gap)


E1 = (hbar * np.pi / body)**2 / (2 * mass) / e

# Independent test: time evolution of the two-band Hamiltonian in a field
test_field = 8e8
velocity = np.sqrt(gap * e / (2 * mass))
half_gap = np.sqrt((gap * e / 2)**2 + gap * e * E1 * e)
delta = half_gap / np.sqrt(hbar * velocity * e * test_field)
span = 40.0


def two_band(tau):
    return np.array([[tau, delta], [delta, -tau]], dtype=complex)


lower = np.linalg.eigh(two_band(-span))[1][:, 0]
evolved = solve_ivp(lambda t, y: -1j * (two_band(t) @ y), (-span, span),
                    lower.astype(complex), method="DOP853", rtol=1e-9, atol=1e-11)
upper = np.linalg.eigh(two_band(span))[1][:, 1]
prob_numeric = abs(np.vdot(upper, evolved.y[:, -1]))**2
prob_formula = np.exp(-exponent(test_field, E1))
assert abs(prob_numeric / prob_formula - 1) < 0.01

# Source and channel conductances in the on state
eta_on = float(chemical_potential(VDD - VT, vt300))
q_on = float(sheet_charge(VDD - VT, vt300))
density = q_on / (length * 1e9) / e      # m^-2
kf = np.sqrt(2 * np.pi * density)
mode_sum = quad(lambda k: np.exp(-exponent(field, E1 + (hbar * k)**2 / (2 * mass * e))),
                -kf, kf)[0] / (2 * np.pi)
unit_g = 2 * e**2 / sc.h
g_tunnel = unit_g * mode_sum * 1e-3      # S/m to mS/um
g_ballistic = unit_g * kf / np.pi * 1e-3
G = rate * q_on

# Partition: nonlinear steady state against the derived linear law
cq_thermal = cq * expit(eta_on / vt300)
C_on = cox * cq_thermal / (cox + cq_thermal)
for g in (g_tunnel, 0.5, 2.0, 20.0, 1e5):
    r = g / (g + G)
    cgd, cgs = capacitances(0.0, g)
    assert abs(cgd / (C_on * (1 - r / 2)) - 1) < 2e-3
    assert abs(cgs / (C_on * r / 2) - 1) < 2e-3
cgd_on, cgs_on = capacitances(0.0, g_tunnel)

# Causal test: count electrons leaving through the drain after a gate step
g_test = 2.0
_, sent = transient(g_test, np.inf, 0.5, 60.0, v_end=VDD - 1e-3)
drain_share = sent[-1] / (C_on * 1e-3)
share_formula = 1 - 0.5 * g_test / (g_test + G)
assert abs(drain_share / share_formula - 1) < 5e-3

# MOSFET square-law capacitances at finite drain bias, degenerate limit
vt_cold = sc.k * 30 / e
us, ud = VDD - VT, VDD - VT - 0.2
cold_gd, cold_gs = capacitances(0.2, np.inf, vt=vt_cold)
assert abs(cold_gd / C - 2 / 3 * (1 - (us / (us + ud))**2)) < 0.01
assert abs(cold_gs / C - 2 / 3 * (1 - (ud / (us + ud))**2)) < 0.01
bias_table = []
for vd in (0.0, 0.2, 0.4, 0.6):
    bias_table.append((vd, *capacitances(vd, g_tunnel), *capacitances(vd, np.inf)))
assert bias_table[1][1] / C > 0.95
assert bias_table[3][1] / C < 0.05 and bias_table[3][2] / C < 0.05
assert bias_table[3][3] / C < 0.02 and abs(bias_table[3][4] / C - 2 / 3) < 0.05


# Miller excursion: distributed transient against charge conservation
def isolated_swing(cl):
    return min(C * (VDD - VT) / cl, C * VDD / (C + cl))


swing_tfet = undershoot(g_tunnel)
swing_small_load = undershoot(g_tunnel, cl=0.5)
assert abs(swing_tfet / isolated_swing(load) - 1) < 0.02
assert abs(swing_small_load / isolated_swing(0.5) - 1) < 0.02

# Leaky source during the ramp, before the channel turns off
g_leak, slope, t_stop = 0.4, VDD / ramp, 3.5
_, leak_charge = transient(g_leak, load, ramp, t_stop, k=100 * rate, vt=vt_cold)
leak_numeric = leak_charge[-1] / load
leak_formula = C * slope / g_leak * (1 - np.exp(-g_leak * t_stop / (C + load)))
assert abs(leak_numeric / leak_formula - 1) < 0.02

# Same channel and load; only the source conductance changes
scan = [(g, undershoot(g)) for g in (0.1, 1.0, 10.0)]
swing_mos = undershoot(np.inf)
ordered = [swing_tfet] + [s for _, s in scan] + [swing_mos]
assert all(a > b for a, b in zip(ordered, ordered[1:]))
slow_tfet, slow_mos = undershoot(g_tunnel, t_ramp=100.0), undershoot(np.inf, t_ramp=100.0)

# Sizes of neglected effects
second = vt300 * np.logaddexp(0, (eta_on - 3 * E1) / vt300)
first = vt300 * np.logaddexp(0, eta_on / vt300)
ml, mt, offset = 1.9, 0.075, 0.29        # rough L-valley masses and offset in eV
mz = 3 / (1 / ml + 2 / mt)
m_dos = 4 * np.sqrt(ml * mt * mt / mz)
EL = (hbar * np.pi / body)**2 / (2 * mz * m0) / e
valley = m_dos * m0 / mass * vt300 * np.logaddexp(0, (eta_on - offset - EL + E1) / vt300)
G_contact = 1 / (1 / G + 1 / g_ballistic)
r_contact = g_tunnel / (g_tunnel + G_contact)
gate_height = 30e-9
fringe = 2 * 3.9 * sc.epsilon_0 / np.pi * np.log(1 + gate_height / eot) * 1e9
width = gap / field
junction_cap = 12.9 * sc.epsilon_0 * body / width * 1e9
trap_cap = e * 1e16 * 100                # 1e12 /eV/cm2, in uF/cm2
oxide_field = q_on / (length * 1e9) / (3.9 * sc.epsilon_0) / 1e8
pull_up = g_tunnel * VDD * ramp / load
diode_factor = np.exp(-(gap - swing_tfet) / vt300)

print(f"GaAs gap {gap:.2f} eV, mass {mass/m0:.3f} m0, temperature {temperature:.0f} K")
print(f"body {body*1e9:.0f} nm, gate {length*1e9:.0f} nm, equivalent oxide {eot*1e9:.0f} nm")
print(f"mobility {mobility:.0f} cm2/Vs, junction field {field/1e8:.1f} MV/cm")
print(f"VDD {VDD:.1f} V, VT {VT:.1f} V, load {load:.1f} fF/um, ramp {ramp:.0f} ps")
print(f"oxide capacitance {area_cox*100:.3f} uF/cm2 = {cox:.3f} fF/um")
print(f"quantum capacitance {area_cq*100:.3f} uF/cm2 = {cq:.3f} fF/um")
print(f"degenerate inversion capacitance C {C:.3f} fF/um")
print(f"thermal inversion capacitance at on state {C_on:.3f} fF/um")
print(f"on charge {q_on:.3f} fC/um, density {density/1e16:.2f} x 1e12 /cm2")
print(f"Fermi level above subband edge {eta_on:.3f} eV")
print(f"confinement energy {E1:.4f} eV")
print(f"exponent at zero transverse energy {exponent(field, 0):.2f}")
print(f"exponent with confinement {exponent(field, E1):.2f}")
print(f"transmission with confinement {np.exp(-exponent(field, E1)):.2e}")
print(f"two-band test at {test_field/1e8:.0f} MV/cm: evolved {prob_numeric:.5f}, formula {prob_formula:.5f}")
print(f"tunnel conductance {g_tunnel*1e3:.3f} uS/um")
print(f"channel conductance {G:.3f} mS/um")
print(f"divider r {g_tunnel/(g_tunnel+G):.2e}")
print(f"tunnel FET at VD=0: Cgd {cgd_on:.4f} fF/um, Cgs {cgs_on:.2e} fF/um")
print(f"gate-step drain share, g=2 mS/um: counted {drain_share:.4f}, formula {share_formula:.4f}")
print("capacitances divided by C at VG=VDD, without velocity saturation:")
for vd, a, b, c, d in bias_table:
    print(f"VD {vd:.1f} V: TFET gd {a/C:.3f} gs {b/C:.1e}; MOSFET gd {c/C:.3f} gs {d/C:.3f}")
print(f"TFET undershoot {swing_tfet*1e3:.1f} mV; conservation formula {isolated_swing(load)*1e3:.1f} mV")
print(f"half the isolated undershoot {isolated_swing(load)*500:.1f} mV")
print(f"load 0.5 fF/um: undershoot {swing_small_load*1e3:.1f} mV, formula {isolated_swing(0.5)*1e3:.1f} mV")
for g, s in scan:
    print(f"source conductance {g:.1f} mS/um: undershoot {s*1e3:.1f} mV")
print(f"MOSFET undershoot {swing_mos*1e3:.1f} mV; TFET/MOSFET ratio {swing_tfet/swing_mos:.1f}")
print(f"100 ps ramp: TFET {slow_tfet*1e3:.1f} mV, MOSFET {slow_mos*1e3:.2f} mV")
print(f"leaky ramp test (g 0.4 mS/um, 3.5 ps, 30 K): {leak_numeric*1e3:.2f} mV, formula {leak_formula*1e3:.2f} mV")
print(f"source time constant with the channel on (C+CL)/g {(C+load)/g_tunnel/1e3:.1f} ns")
print(f"second-subband / first-subband charge {second/first*100:.2f} percent")
print(f"L-valley / first-subband charge {valley/first*100:.2f} percent")
print(f"ballistic contact conductance {g_ballistic:.2f} mS/um; r with it {r_contact:.2e}")
print(f"outer fringe capacitance per side (30 nm gate height) {fringe:.3f} fF/um")
print(f"junction width {width*1e9:.1f} nm, {width/length*100:.1f} percent of gate length")
print(f"source-channel junction capacitance {junction_cap:.3f} fF/um")
print(f"trap capacitance for 1e12 /eV/cm2 {trap_cap:.3f} uF/cm2")
print(f"oxide field {oxide_field:.2f} MV/cm")
print(f"pull-up shift during ramp, equal tunnel conductance {pull_up*1e3:.2f} mV")
print(f"forward diode Boltzmann factor {diode_factor:.1e}")
print("checks complete")
```

Running it gives:

```
GaAs gap 1.42 eV, mass 0.067 m0, temperature 300 K
body 10 nm, gate 100 nm, equivalent oxide 2 nm
mobility 1000 cm2/Vs, junction field 2.0 MV/cm
VDD 0.7 V, VT 0.3 V, load 3.0 fF/um, ramp 10 ps
oxide capacitance 1.727 uF/cm2 = 1.727 fF/um
quantum capacitance 4.484 uF/cm2 = 4.484 fF/um
degenerate inversion capacitance C 1.247 fF/um
thermal inversion capacitance at on state 1.242 fF/um
on charge 0.499 fC/um, density 3.11 x 1e12 /cm2
Fermi level above subband edge 0.111 eV
confinement energy 0.0561 eV
exponent at zero transverse energy 8.81
exponent with confinement 10.20
transmission with confinement 3.70e-05
two-band test at 8 MV/cm: evolved 0.07799, formula 0.07798
tunnel conductance 0.211 uS/um
channel conductance 4.991 mS/um
divider r 4.23e-05
tunnel FET at VD=0: Cgd 1.2418 fF/um, Cgs 2.63e-05 fF/um
gate-step drain share, g=2 mS/um: counted 0.8568, formula 0.8570
capacitances divided by C at VG=VDD, without velocity saturation:
VD 0.0 V: TFET gd 0.996 gs 2.1e-05; MOSFET gd 0.498 gs 0.498
VD 0.2 V: TFET gd 0.966 gs 4.0e-05; MOSFET gd 0.367 gs 0.587
VD 0.4 V: TFET gd 0.595 gs 1.6e-04; MOSFET gd 0.090 gs 0.661
VD 0.6 V: TFET gd 0.002 gs 3.1e-04; MOSFET gd 0.000 gs 0.668
TFET undershoot 165.9 mV; conservation formula 166.2 mV
half the isolated undershoot 83.1 mV
load 0.5 fF/um: undershoot 497.3 mV, formula 499.6 mV
source conductance 0.1 mS/um: undershoot 138.6 mV
source conductance 1.0 mS/um: undershoot 75.3 mV
source conductance 10.0 mS/um: undershoot 37.2 mV
MOSFET undershoot 31.1 mV; TFET/MOSFET ratio 5.3
100 ps ramp: TFET 165.4 mV, MOSFET 7.32 mV
leaky ramp test (g 0.4 mS/um, 3.5 ps, 30 K): 61.24 mV, formula 61.27 mV
source time constant with the channel on (C+CL)/g 20.1 ns
second-subband / first-subband charge 2.39 percent
L-valley / first-subband charge 0.99 percent
ballistic contact conductance 10.91 mS/um; r with it 6.17e-05
outer fringe capacitance per side (30 nm gate height) 0.061 fF/um
junction width 7.1 nm, 7.1 percent of gate length
source-channel junction capacitance 0.161 fF/um
trap capacitance for 1e12 /eV/cm2 0.160 uF/cm2
oxide field 1.45 MV/cm
pull-up shift during ramp, equal tunnel conductance 0.49 mV
forward diode Boltzmann factor 8.6e-22
checks complete
```
